# Quasi-chemical thermodynamic factor of an equiatomic disordered alloy: test program

```python
"""
Result under test: in the quasi-chemical (pair) approximation the thermodynamic
factor of a disordered equiatomic alloy AB is
    Phi = d ln a_A / d ln x = 1 - (z/2) (1 - exp(-w/kT)).
x: atomic fraction of A; a_A: activity of A; z: number of nearest neighbours;
w = e_AB - (e_AA + e_BB)/2: energy of an AB bond minus the AA-BB average;
w > 0 favours demixing, w < 0 favours ordering. Energies in eV, T in kelvin.
At other compositions: Phi = 1 - (z/2)(1 - 1/beta),
    beta^2 = 1 + 4 x (1-x) (exp(2w/kT) - 1).
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.special import xlogy
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

K_B = constants.k / constants.e  # eV/K


def phi_equiatomic(w, kT, z):
    return 1 - 0.5 * z * (1 - np.exp(-w / kT))


def phi_general(x, w, kT, z):
    beta = np.sqrt(1 + 4 * x * (1 - x) * np.expm1(2 * w / kT))
    return 1 - 0.5 * z * (1 - 1 / beta)


def pair_free_energy(xa, xb, w, kT, z, e_aa=-0.30, e_bb=-0.10):
    """Minimum over the bond probabilities of the pair free energy per site,
    in units of kT, with A fractions xa, xb on two sublattices.
    Returns the free energy and the probability of an AA bond."""
    e_ab = 0.5 * (e_aa + e_bb) + w

    def f(q):
        p = np.array([q, xa - q, xb - q, 1 - xa - xb + q])
        energy = 0.5 * z * (p @ np.array([e_aa, e_ab, e_ab, e_bb])) / kT
        sites = np.array([xa, 1 - xa, xb, 1 - xb])
        return (energy + 0.5 * z * xlogy(p, p).sum()
                - 0.5 * (z - 1) * xlogy(sites, sites).sum())

    low, high = max(0.0, xa + xb - 1), min(xa, xb)
    best = minimize_scalar(f, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-10})
    return best.fun, best.x


def second_derivative(f, h=0.01):
    return (-f(2*h) + 16*f(h) - 30*f(0.0) + 16*f(-h) - f(-2*h)) / (12*h*h)


def curvature_factor(x, w, kT, z, staggered=False):
    """x(1-x) times the second derivative of the free energy over kT, for a
    uniform change of composition or an opposite one on the two sublattices."""
    sign = -1 if staggered else 1
    return x * (1 - x) * second_derivative(
        lambda d: pair_free_energy(x + d, x + sign * d, w, kT, z)[0])


def activity_factor(x, w, kT, z, h=1e-3):
    """x d(mu_A/kT)/dx, mu_A being the derivative of the total free energy
    with respect to the number of A atoms at a fixed number of B atoms."""
    def total(n_a, n_b):
        c = n_a / (n_a + n_b)
        return (n_a + n_b) * pair_free_energy(c, c, w, kT, z)[0]

    def mu(c):
        return (total(c + h, 1 - c) - total(c - h, 1 - c)) / (2 * h)
    return x * (mu(x + h) - mu(x - h)) / (2 * h)


def tree_centre(field, w, kT, z, depth=600):
    """A fraction at the centre of a deep tree, by exact summation from the
    leaves inwards; field = (mu_A - mu_B)/kT, with e_AA = e_BB = 0."""
    b = np.exp(-w / kT)
    ratio = np.exp(field)
    for _ in range(depth):
        ratio = np.exp(field) * ((ratio + b) / (b * ratio + 1))**(z - 1)
    centre = np.exp(field) * ((ratio + b) / (b * ratio + 1))**z
    return centre / (1 + centre)


def tree_factor(field, w, kT, z, h=1e-4):
    x = tree_centre(field, w, kT, z)
    slope = (tree_centre(field + h, w, kT, z)
             - tree_centre(field - h, w, kT, z)) / (2 * h)
    return x, x * (1 - x) / slope


def enumerate_fluctuation(n, i, j, strength):
    """<M^2>/n over all 2^n states, M = N_A - N_B; strength = w/kT per bond."""
    states = 2 * ((np.arange(2**n)[:, None] >> np.arange(n)) & 1) - 1
    energy = (0.5 * (1 - states[:, i] * states[:, j])) @ strength
    weight = np.exp(-energy)
    return (weight @ states.sum(axis=1)**2) / weight.sum() / n


def cluster_monte_carlo(n, i, j, strength, sweeps, rng, warmup=100):
    """<M^2>/n and its standard error by the Swendsen-Wang method, averaging
    over the free orientations of the clusters. sweeps: multiple of 20."""
    s = rng.choice([-1, 1], n)
    p_join = -np.expm1(-np.abs(strength))
    record = []
    for step in range(sweeps + warmup):
        joined = ((strength * s[i] * s[j] > 0)
                  & (rng.random(len(i)) < p_join))
        graph = coo_matrix((np.ones(joined.sum()), (i[joined], j[joined])),
                           shape=(n, n))
        count, label = connected_components(graph, directed=False)
        moment = np.bincount(label, weights=s, minlength=count)
        if step >= warmup:
            record.append(moment @ moment / n)
        s = s * rng.choice([-1, 1], count)[label]
    blocks = np.array(record).reshape(20, -1).mean(axis=1)
    return blocks.mean(), blocks.std(ddof=1) / np.sqrt(20)


def bcc_bonds(L):
    """First- and second-neighbour bonds of a periodic bcc block, 2 L^3 sites."""
    corner = np.arange(L**3).reshape(L, L, L)
    body = corner + L**3
    first = [(corner.ravel(), np.roll(body, (a, b, c), (0, 1, 2)).ravel())
             for a in (0, 1) for b in (0, 1) for c in (0, 1)]
    second = [(lat.ravel(), np.roll(lat, 1, axis).ravel())
              for lat in (corner, body) for axis in range(3)]
    return [tuple(np.concatenate(part) for part in zip(*bonds))
            for bonds in (first, second)]


# ---------------- worked example: disordered bcc model alloy that orders at
# roughly the temperature of Cu-Zn; this w does not fix Phi of real Cu-Zn
z, T, w = 8, 1000.0, -0.020
kT = K_B * T
phi = phi_equiatomic(w, kT, z)
boltz = np.exp(-w / kT)
T_limit = abs(w) / np.log(z / (z - 2)) / K_B

# ---------------- tests of the pair approximation
worst_curv = worst_act = worst_tree = 0.0
for zt, wt in [(8, w), (8, -w), (12, 0.010), (4, -0.05), (6, 0.015)]:
    target = phi_equiatomic(wt, kT, zt)
    worst_curv = max(worst_curv,
                     abs(curvature_factor(0.5, wt, kT, zt) - target))
    worst_act = max(worst_act,
                    abs(activity_factor(0.5, wt, kT, zt) - target))
for zt, wt in [(8, w), (8, -w), (4, 0.03), (3, -0.05)]:
    worst_tree = max(worst_tree, abs(tree_factor(0.0, wt, kT, zt)[1]
                                     - phi_equiatomic(wt, kT, zt)))
    x_off, factor_off = tree_factor(0.3, wt, kT, zt)
    assert abs(x_off - 0.5) > 0.01
    assert abs(factor_off - phi_general(x_off, wt, kT, zt)) < 1e-5
assert worst_curv < 1e-4   # finite-difference error
assert worst_act < 1e-3    # lower-order finite differences
assert worst_tree < 1e-5
assert abs(curvature_factor(0.3, w, kT, z)
           - phi_general(0.3, w, kT, z)) < 1e-4

p_aa_numeric = pair_free_energy(0.5, 0.5, w, kT, z)[1]
p_aa = 0.5 / (1 + boltz)
p_ab = 0.5 * boltz / (1 + boltz)
assert abs(p_aa_numeric - p_aa) < 1e-6

# stability limits: demixing for w > 0, sublattice ordering for w < 0
assert abs(curvature_factor(0.5, -w, K_B * T_limit, z)) < 1e-4
assert abs(curvature_factor(0.5, w, K_B * T_limit, z, True)) < 1e-4
order_stiffness = curvature_factor(0.5, w, kT, z, True)
assert abs(order_stiffness - phi_equiatomic(-w, kT, z)) < 1e-4
assert order_stiffness > 0

# weak-interaction limit: the regular solution
weak = 1e-4 * kT
assert abs((1 - phi_equiatomic(weak, kT, z)) / (z*weak/(2*kT)) - 1) < 1e-3

# ring of 12 sites (z = 2), every state counted
ring = np.arange(12)
ring_phi = 1 / enumerate_fluctuation(12, ring, (ring + 1) % 12,
                                     np.full(12, w / kT))
assert abs(ring_phi - phi_equiatomic(w, kT, 2)) < 1e-8

# ---------------- Monte Carlo checked on many copies of a cube of 8 sites
rng = np.random.default_rng(12345)
pairs = [(a, b, bin(a ^ b).count("1")) for a in range(8) for b in range(a)]
pairs = np.array([p for p in pairs if p[2] < 3])
cube_strength = np.where(pairs[:, 2] == 1, -0.4, 0.15)
cube_exact = enumerate_fluctuation(8, pairs[:, 0], pairs[:, 1], cube_strength)
copies = 250
shift = 8 * np.repeat(np.arange(copies), len(pairs))
cube_mc, cube_err = cluster_monte_carlo(
    8 * copies, np.tile(pairs[:, 0], copies) + shift,
    np.tile(pairs[:, 1], copies) + shift,
    np.tile(cube_strength, copies), 500, rng)
assert cube_err < 0.005 and abs(cube_mc - cube_exact) < 5 * cube_err

# ---------------- effects neglected by the model, on the real bcc lattice
L = 10
(i1, j1), (i2, j2) = bcc_bonds(L)
assert np.all(np.bincount(np.r_[i1, j1]) == 8)
assert np.all(np.bincount(np.r_[i2, j2]) == 6)
w2 = 0.005  # assumed strength of the second-neighbour interaction


def bcc_factor(second):
    if second == 0:
        i, j, strength = i1, j1, np.full(len(i1), w / kT)
    else:
        i, j = np.r_[i1, i2], np.r_[j1, j2]
        strength = np.r_[np.full(len(i1), w / kT),
                         np.full(len(i2), second / kT)]
    mean, err = cluster_monte_carlo(2 * L**3, i, j, strength, 1500, rng)
    return 1 / mean, err / mean**2


phi_mc, err_mc = bcc_factor(0)
phi_plus, err_plus = bcc_factor(w2)
phi_minus, err_minus = bcc_factor(-w2)
phi_regular = 1 - z * w / (2 * kT)
assert abs(phi_mc - phi) < 0.05 * phi
assert abs(phi_mc - phi) < abs(phi_mc - phi_regular)
assert phi_plus < phi_mc < phi_minus

# ---------------- output
print("WORKED EXAMPLE: disordered bcc model alloy, x = 1/2 (w roughly suits the ordering of Cu-Zn, not its Phi)")
print(f"coordination z = {z}")
print(f"temperature T = {T:.0f} K")
print(f"bond energy w = {w:.3f} eV")
print(f"kT = {kT:.5f} eV")
print(f"w/kT = {w/kT:.4f}")
print(f"exp(-w/kT) = {boltz:.4f}")
print(f"AA bond probability = {p_aa:.4f} (random: 0.25)")
print(f"AB bond probability, one direction = {p_ab:.4f}")
print(f"thermodynamic factor Phi = {phi:.3f}")
print(f"sqrt(Phi), widening of diffusion zone for a small composition step at equal mobility = {np.sqrt(phi):.3f}")
print(f"regular-solution Phi = {phi_regular:.3f}")
print(f"stiffness against ordering = {order_stiffness:.3f}")
print(f"ordering limit, pair approximation = {T_limit:.0f} K")
for temp in (850.0, 1100.0):
    print(f"Phi at {temp:.0f} K = {phi_equiatomic(w, K_B*temp, z):.3f}")
print(f"Phi for w = {-w:+.3f} eV, {T:.0f} K = "
      f"{phi_equiatomic(-w, kT, z):.3f}")
print("NEGLECTED EFFECTS")
print(f"Monte Carlo sites = {2*L**3}")
print(f"Phi with loops, bcc Monte Carlo = {phi_mc:.3f} +- {err_mc:.3f}")
print(f"change due to loops in a block of this size = {100*(phi_mc/phi - 1):.1f} %")
print(f"second-neighbour w2 = +-{w2:.3f} eV (assumed)")
print(f"Phi with +w2, Monte Carlo = {phi_plus:.3f} +- {err_plus:.3f}")
print(f"Phi with -w2, Monte Carlo = {phi_minus:.3f} +- {err_minus:.3f}")
print(f"mean-field size of w2 shift, 3 w2/kT = {3*w2/kT:.3f}")
print(f"Phi at x = 0.45 = {phi_general(0.45, w, kT, z):.3f}")
print(f"Phi with |w| 10 % larger = {phi_equiatomic(1.1*w, kT, z):.3f}")
print(f"Phi with |w| 10 % smaller = {phi_equiatomic(0.9*w, kT, z):.3f}")
print("TESTS")
print(f"largest error, free-energy curvature = {worst_curv:.1e}")
print(f"largest error, activity derivative = {worst_act:.1e}")
print(f"largest error, exact tree = {worst_tree:.1e}")
print(f"ring of 12 sites, Phi by enumeration = {ring_phi:.6f}")
print(f"cube <M^2>/N: enumeration = {cube_exact:.4f}")
print(f"cube <M^2>/N: Monte Carlo = {cube_mc:.4f} +- {cube_err:.4f}")
print("no test failed")
```

Output:

```
WORKED EXAMPLE: disordered bcc model alloy, x = 1/2 (w roughly suits the ordering of Cu-Zn, not its Phi)
coordination z = 8
temperature T = 1000 K
bond energy w = -0.020 eV
kT = 0.08617 eV
w/kT = -0.2321
exp(-w/kT) = 1.2612
AA bond probability = 0.2211 (random: 0.25)
AB bond probability, one direction = 0.2789
thermodynamic factor Phi = 2.045
sqrt(Phi), widening of diffusion zone for a small composition step at equal mobility = 1.430
regular-solution Phi = 1.928
stiffness against ordering = 0.171
ordering limit, pair approximation = 807 K
Phi at 850 K = 2.256
Phi at 1100 K = 1.940
Phi for w = +0.020 eV, 1000 K = 0.171
NEGLECTED EFFECTS
Monte Carlo sites = 2000
Phi with loops, bcc Monte Carlo = 2.078 +- 0.002
change due to loops in a block of this size = 1.6 %
second-neighbour w2 = +-0.005 eV (assumed)
Phi with +w2, Monte Carlo = 1.977 +- 0.005
Phi with -w2, Monte Carlo = 2.215 +- 0.003
mean-field size of w2 shift, 3 w2/kT = 0.174
Phi at x = 0.45 = 2.030
Phi with |w| 10 % larger = 2.163
Phi with |w| 10 % smaller = 1.929
TESTS
largest error, free-energy curvature = 2.2e-07
largest error, activity derivative = 3.0e-06
largest error, exact tree = 2.2e-08
ring of 12 sites, Phi by enumeration = 1.261234
cube <M^2>/N: enumeration = 0.6000
cube <M^2>/N: Monte Carlo = 0.6003 +- 0.0016
no test failed
```
